# Adhesion of a smooth particle above one asperity: the Rumpf minimum: a program that tests the result

```python
"""Rumpf adhesion of a smooth sphere above one hemispherical asperity.

Result under test:
  F(r) = A/(6 z0^2) * [ r R/(r+R) + R z0^2/(z0+r)^2 ]
has one minimum in r for R > z0/2, at R (z0+r)^3 = 2 z0^2 (R+r)^2.
A: Hamaker constant, R: particle radius, r: asperity radius,
z0: closest separation of particle and asperity.
The reference is the pairwise -C/rho^6 attraction integrated over the
true bodies, with A = pi^2 C n^2 and n the atom density.
Lengths in angstrom, energies in eV, forces in eV/angstrom.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar


def rumpf_parts(r, R, z0, A):
    """Asperity force and flat-wafer force in the Rumpf model."""
    pre = A / (6 * z0**2)
    return pre * r * R / (r + R), pre * R * z0**2 / (z0 + r)**2


def rumpf(r, R, z0, A):
    return sum(rumpf_parts(r, R, z0, A))


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def hemisphere_force(r, R, z0, A, n=200):
    """Pairwise force between sphere and hemisphere, by quadrature."""
    x, w = unit_gauss(n)
    t, mu = r * x[:, None], x[None, :]
    H = R + r + z0
    q = H**2 + t**2 - 2 * H * t * mu - R**2
    K = 4 * A * R**3 / (3 * np.pi)
    density = 2 * np.pi * t**2 * 6 * K * (H - t * mu) / q**4
    return r * np.sum(w[:, None] * w[None, :] * density)


def flat_force(D, R, A):
    """Pairwise force between sphere and half-space at gap D."""
    return 2 * A * R**3 / (3 * D**2 * (D + 2 * R)**2)


def pairwise(r, R, z0, A):
    return hemisphere_force(r, R, z0, A) + flat_force(z0 + r, R, A)


def numerical_minimum(force, low, high):
    """Minimise over ln r; return radius and force."""
    res = minimize_scalar(lambda u: force(np.exp(u)),
                          bounds=(np.log(low), np.log(high)),
                          method="bounded", options={"xatol": 1e-10})
    assert res.success
    return np.exp(res.x), res.fun


def cubic_radius(R, z0):
    roots = np.roots([R, 3 * z0 * R - 2 * z0**2, -z0**2 * R,
                      z0**2 * R * (z0 - 2 * R)])
    good = [v.real for v in roots
            if abs(v.imag) < 1e-9 * abs(v) and v.real > 0]
    assert len(good) == 1
    return good[0]


# Atom with half-space: direct sum of 1/rho^6 over the half-space.
z = 1.3
direct = dblquad(lambda s, x: 2 * np.pi * s / (x**2 + s**2)**3,
                 z, np.inf, 0, np.inf)[0]
assert abs(direct / (np.pi / (6 * z**3)) - 1) < 1e-6

# Atom with sphere: direct sum of 1/rho^6 over the ball.
x, w = unit_gauss(100)
ball, rho = 2.0, 3.1
t, mu = ball * x[:, None], 2 * x[None, :] - 1
direct = np.sum(2 * ball * w[:, None] * w[None, :] * 2 * np.pi * t**2
                / (rho**2 + t**2 - 2 * rho * t * mu)**3)
closed = 4 * np.pi * ball**3 / (3 * (rho**2 - ball**2)**3)
assert abs(direct / closed - 1) < 1e-10

# Sphere with half-space: sum over slices of the sphere.
for D in (0.5, 2.0, 7.0):
    direct = 0.5 * quad(lambda v: (ball**2 - v**2) / (D + ball + v)**4,
                        -ball, ball, epsabs=1e-13)[0]
    assert abs(direct / flat_force(D, ball, 1.0) - 1) < 1e-8

# Both closed-form force terms must emerge when gaps are small.
errors_asperity, errors_flat = [], []
for size in (10.0, 100.0, 1000.0):
    big = 40 * size
    model = rumpf_parts(size, big, 1.0, 1.0)[0]
    full = hemisphere_force(size, big, 1.0, 1.0, n=400)
    errors_asperity.append(abs(model / full - 1))
    model = rumpf_parts(0.0, size, 1.0, 1.0)[1]
    errors_flat.append(abs(model / flat_force(1.0, size, 1.0) - 1))
for err in (errors_asperity, errors_flat):
    assert err[1] < err[0] / 5 and err[2] < err[1] / 5
    assert err[2] < 0.005

# One minimum, always below the smooth force, at the cubic's root.
for ratio in (0.6, 2.0, 30.0, 1000.0):
    grid = np.geomspace(1e-3, 1e3 * ratio, 3000)
    values = rumpf(grid, ratio, 1.0, 1.0)
    signs = np.sign(np.diff(values))
    assert signs[0] < 0 and signs[-1] > 0
    assert np.count_nonzero(np.diff(signs)) == 1
    assert np.all(values < rumpf(0.0, ratio, 1.0, 1.0))
    found, _ = numerical_minimum(lambda v: rumpf(v, ratio, 1.0, 1.0),
                                 1e-3, 1e3 * ratio)
    # A flat minimum limits the position to about sqrt(machine eps).
    assert abs(found / cubic_radius(ratio, 1.0) - 1) < 1e-5

# Large-particle laws, against direct minimisation.
minima = []
for big in (1e6, 1e9, 2e9):
    found, least = numerical_minimum(
        lambda v: rumpf(v, big, 1.0, 1.0), 1e-2, big)
    s = (2 * big)**(1 / 3)
    assert abs(found / (s - 1) - 1) < 1e-3
    assert abs(least / ((1.5 * s - 1) / 6) - 1) < 1e-3
    minima.append((found, least))
power = np.log(minima[2][1] / minima[1][1]) / np.log(2)
assert abs(power - 1 / 3) < 0.002
parts = rumpf_parts(minima[1][0], 1e9, 1.0, 1.0)
assert abs(parts[0] / parts[1] - 2) < 0.01

# Worked example with round model parameters.
A, R, z0, r_nm = 1.0, 1000.0, 3.0, 10.0
to_nN = constants.e / constants.angstrom * 1e9
F0 = rumpf(0.0, R, z0, A)
F_nm = rumpf(r_nm, R, z0, A)
r_min = cubic_radius(R, z0)
F_min = rumpf(r_min, R, z0, A)
r_num, F_num = numerical_minimum(lambda v: rumpf(v, R, z0, A), 0.1, R)
assert abs(r_num / r_min - 1) < 1e-5 and abs(F_num / F_min - 1) < 1e-9
asp, flat = rumpf_parts(r_num, R, z0, A)
ratio_law = 2 * r_min * (r_min + R) / (R * (z0 + r_min))
assert abs(asp / flat / ratio_law - 1) < 1e-4
s0 = (2 * z0**2 * R)**(1 / 3)
r_approx = s0 - z0
F_approx = A / (6 * z0**2) * (1.5 * s0 - z0)
assert abs(r_approx / r_min - 1) < 0.04
assert abs(F_approx / F_min - 1) < 0.04

coarse = hemisphere_force(r_min, R, z0, A, n=100)
fine = hemisphere_force(r_min, R, z0, A, n=300)
assert abs(coarse / fine - 1) < 1e-8
r_pair, F_pair = numerical_minimum(lambda v: pairwise(v, R, z0, A),
                                   2.0, 200.0)
assert abs(r_pair / r_min - 1) < 0.3
assert abs(F_pair / F_min - 1) < 0.25

print(f"Hamaker constant A = {A:.1f} eV")
print(f"particle radius R = {R:.0f} angstrom")
print(f"closest separation z0 = {z0:.1f} angstrom")
print(f"smooth force F0 = {F0:.3f} eV/angstrom = {F0*to_nN:.2f} nN")
print(f"force at r = {r_nm:.0f} angstrom: {F_nm:.4f} eV/angstrom"
      f" = {F_nm*to_nN:.3f} nN")
print(f"  fraction of F0 = {F_nm/F0:.5f}, reduction = {F0/F_nm:.2f} times")
print(f"minimum radius r* = {r_min:.3f} angstrom")
print(f"minimum force = {F_min:.4f} eV/angstrom = {F_min*to_nN:.3f} nN")
print(f"  fraction of F0 = {F_min/F0:.5f},"
      f" reduction = {F0/F_min:.2f} times")
print(f"  asperity part = {asp:.4f}, flat part = {flat:.4f} eV/angstrom")
print(f"  asperity/flat ratio = {asp/flat:.3f}")
print(f"large-R estimate: s = {s0:.3f}, r* = {r_approx:.3f} angstrom")
print(f"large-R estimate of minimum force = {F_approx:.4f} eV/angstrom")
print("r (angstrom); asperity, flat, Rumpf total, pairwise (eV/angstrom)")
for r in (5.0, r_nm, 20.0, r_min, 50.0, 100.0):
    a, f = rumpf_parts(r, R, z0, A)
    print(f"  {r:7.3f}; {a:.4f}, {f:.4f}, {a+f:.4f},"
          f" {pairwise(r, R, z0, A):.4f}")
print(f"pairwise smooth force = {flat_force(z0, R, A):.3f} eV/angstrom")
print(f"pairwise minimum radius = {r_pair:.3f} angstrom")
print(f"pairwise minimum force = {F_pair:.4f} eV/angstrom")
print(f"Rumpf minimum force exceeds pairwise by"
      f" {100*(F_min/F_pair-1):.1f} percent")
print(f"pairwise asperity force at Rumpf r* = {fine:.4f} eV/angstrom")
print(f"large-R force exponent from minimisation = {power:.4f}")
print("OK")
```

Running it gives:

```
Hamaker constant A = 1.0 eV
particle radius R = 1000 angstrom
closest separation z0 = 3.0 angstrom
smooth force F0 = 18.519 eV/angstrom = 29.67 nN
force at r = 10 angstrom: 1.1695 eV/angstrom = 1.874 nN
  fraction of F0 = 0.06316, reduction = 15.83 times
minimum radius r* = 23.618 angstrom
minimum force = 0.6625 eV/angstrom = 1.061 nN
  fraction of F0 = 0.03578, reduction = 27.95 times
  asperity part = 0.4273, flat part = 0.2352 eV/angstrom
  asperity/flat ratio = 1.817
large-R estimate: s = 26.207, r* = 23.207 angstrom
large-R estimate of minimum force = 0.6724 eV/angstrom
r (angstrom); asperity, flat, Rumpf total, pairwise (eV/angstrom)
    5.000; 0.0921, 2.6042, 2.6963, 2.6328
   10.000; 0.1834, 0.9862, 1.1695, 1.1067
   20.000; 0.3631, 0.3151, 0.6782, 0.6175
   23.618; 0.4273, 0.2352, 0.6625, 0.6024
   50.000; 0.8818, 0.0593, 0.9412, 0.8832
  100.000; 1.6835, 0.0157, 1.6992, 1.6425
pairwise smooth force = 18.463 eV/angstrom
pairwise minimum radius = 23.547 angstrom
pairwise minimum force = 0.6023 eV/angstrom
Rumpf minimum force exceeds pairwise by 10.0 percent
pairwise asperity force at Rumpf r* = 0.3733 eV/angstrom
large-R force exponent from minimisation = 0.3335
OK
```
